\section{Response of $T_c$ in the Eliashberg limit of Hedin's equations}

\subsection{Question and model}

A model metal has the ionic mass of niobium, $M=92.906$~amu, a single phonon frequency $\Omega=\sqrt{\kappa/M}$, and a constant density of states $N_0$ per spin for band energies $|\xi|<E_F$. How does its transition temperature $T_c$ respond when the mass, the spring constant $\kappa$, the electron--ion coupling, the Coulomb repulsion or $E_F$ is raised by 10\%, one at a time, or when pressure is applied?

We set $\hbar=k_B=1$ and assume $\Omega=15$~meV, $E_F=5$~eV, and the couplings $\lambda=0.9$ and $\mu=0.4$ defined below; then $\kappa=5.00$~eV/\AA$^2$. The results are those of this model, not measured properties of niobium.

\subsection{Hedin's equations in Nambu space}

Take singlet pairing, spin-independent interactions and harmonic ions. With $\Psi=(\psi_\uparrow,\psi_\downarrow^\dagger)^{\mathsf T}$ and Pauli matrices $\tau_i$, define $G(1,2)=-i\langle\mathcal T\,\Psi(1)\Psi^\dagger(2)\rangle$. The density is $\Psi^\dagger\tau_3\Psi$ up to a constant, so the total mean potential $V$ enters the Hartree propagator $G_0$ as $V\tau_3$. The vertex $\Gamma=-\delta G^{-1}/\delta V$ gives $\delta G=G\Gamma G\,\delta V$, and Hedin's construction yields
\begin{align}
G^{-1}&=G_0^{-1}-\Sigma,\\
\Sigma(1,2)&=i\,\tau_3G(1,3)\Gamma(3,2;4)W(4,1^+),\label{eq:sigma}\\
P(1,2)&=-i\,\mathrm{Tr}\,[\tau_3G(1,3)\Gamma(3,4;2)G(4,1^+)],\\
\Gamma(1,2;3)&=\tau_3\delta(1,2)\delta(1,3)
+\frac{\delta\Sigma(1,2)}{\delta G_{ab}(4,5)}\,[G(4,6)\Gamma(6,7;3)G(7,5)]_{ab},\\
W&=W_e+W_{\rm ph},\qquad W_e=v+vPW_e,\qquad W_{\rm ph}=W_eDW_e .
\end{align}
Internal arguments are integrated and Nambu indices summed; $v$ is the Coulomb interaction and $D$ the full correlation function of the ionic charge density.

\subsection{The Eliashberg limit}

Set $\Gamma=\tau_3$ in Eq.~\eqref{eq:sigma}. At the Matsubara frequencies $\omega_n=(2n+1)\pi T$, the operation $i\int d\omega/2\pi$ becomes $-T\sum_m$. Take $W_e$ static and both parts of $W$ independent of momentum:
\begin{equation}
N_0W(i\omega_n-i\omega_m)=\mu-\lambda_{n-m},\qquad
\lambda_k=\frac{\lambda\,\Omega^2}{\Omega^2+(2\pi Tk)^2}.
\end{equation}
Here $\mu=N_0W_e$ and $\lambda=2N_0g^2/\Omega$. The screened electron--phonon matrix element obeys $g^2=\mathcal I^2/2M\Omega$, where $\mathcal I$ is the matrix element per unit displacement. Hence $\lambda=\eta/\kappa$ with $\eta=N_0\mathcal I^2$, independent of $M$.

Write $\Sigma=i\omega_n(1-Z_n)+\phi_n\tau_1$, with real, even $\phi_n$ and any constant level shift absorbed in the Fermi level. Then
\begin{equation}
-\tau_3G\tau_3=\frac{i\omega_nZ_n+\xi\tau_3-\phi_n\tau_1}{\omega_n^2Z_n^2+\xi^2+\phi_n^2}.
\end{equation}
The $\tau_3$ term is odd in $\xi$ and integrates to zero. To first order in $\phi$, the other two components give the Eliashberg equations at $T_c$:
\begin{align}
Z_n&=1+\frac{\pi T}{\omega_n}\sum_m\lambda_{n-m}\,b_m\,\mathrm{sgn}\,\omega_m,\label{eq:Z}\\
\phi_n&=\pi T\sum_m(\lambda_{n-m}-\mu)\,\frac{b_m\phi_m}{Z_m|\omega_m|},\qquad
b_m=\frac2\pi\arctan\frac{E_F}{Z_m|\omega_m|}.\label{eq:phi}
\end{align}

To fold down the Coulomb term, choose a cutoff $\Omega\ll\omega_c\ll E_F$. We put $b_m=1$ in Eq.~\eqref{eq:Z} and below the cutoff, put $Z_m=1$ above it, and drop $\lambda_{n-m}$ from Eq.~\eqref{eq:phi} when either frequency lies above it. There $\phi$ is then a constant,
\begin{equation}
\phi_\infty=-\mu\,(S+L\phi_\infty),\qquad
S=\pi T\sum_{|\omega_m|<\omega_c}\frac{\phi_m}{Z_m|\omega_m|}.
\end{equation}
For $T\ll\omega_c$ the high-frequency sum $L$ becomes an integral:
\begin{equation}
L=\frac2\pi\int_{\omega_c}^\infty\frac{d\omega}{\omega}\arctan\frac{E_F}{\omega}
=\ln\frac{E_F}{\omega_c}+\frac2\pi\int_0^{\omega_c/E_F}\frac{\arctan t}{t}\,dt .
\end{equation}
The last term is below $2\omega_c/\pi E_F$ and is dropped. The Coulomb contribution to every $\phi_n$ is therefore $\phi_\infty=-\mu^*S$, with
\begin{equation}
\mu^*(\omega_c)=\frac{\mu}{1+\mu\ln(E_F/\omega_c)}.\label{eq:mustar}
\end{equation}

Keep $N$ positive frequencies, so that $\omega_c=2\pi TN$. For $x_n=\phi_n/Z_n\omega_n$ with $0\le n<N$, the equations become $\sum_mH_{nm}x_m=0$, where
\begin{equation}
H_{nm}=\lambda_{n-m}+\lambda_{n+m+1}-2\mu^*
-\delta_{nm}\Big(2n+1+\lambda+2\sum_{k=1}^{n}\lambda_k\Big).\label{eq:H}
\end{equation}
On cooling, the largest eigenvalue $\rho$ of this symmetric matrix rises through zero at $T_c$.

\subsection{Prediction by reasoning}

At fixed $N$, the matrix is a function of $T/\Omega$, $\lambda$ and $u=\mu^*(\Omega)$. Consequently
\begin{equation}
T_c=\Omega\,f(\lambda,u),\qquad \frac1u=\frac1\mu+\ln\frac{E_F}{\Omega}.
\end{equation}
Define $A=\partial\ln f/\partial(1/u)$, $B=\partial\ln f/\partial\ln\lambda$, and the sensitivities $s_y=\partial\ln T_c/\partial\ln y$, where $y$ is one of the independent parameters $M,\kappa,\eta,\mu,E_F$. The chain rule, with $\Omega=\sqrt{\kappa/M}$ and $\lambda=\eta/\kappa$, reduces five responses to two numbers:
\begin{equation}
s_M=-\frac{1-A}{2},\quad s_\kappa=\frac{1-A}{2}-B,\quad s_\eta=B,\quad
s_\mu=-\frac A\mu,\quad s_{E_F}=A.\label{eq:s}
\end{equation}

To estimate $A$ and $B$, replace the phonon kernel by a square well: take $\omega_c=\Omega$, and $\lambda_{n-m}=\lambda$ and $Z=1+\lambda$ below it. For $T_c\ll\Omega$ and $\lambda>u$, Eq.~\eqref{eq:phi} becomes $1+\lambda=(\lambda-u)\ln(2e^{\gamma_E}\Omega/\pi T_c)$, with $\gamma_E$ Euler's constant. Thus
\begin{equation}
T_c^{\rm sw}=\frac{2e^{\gamma_E}}{\pi}\,\Omega\,e^{-(1+\lambda)/(\lambda-u)},\qquad
A^{\rm sw}=\frac{(1+\lambda)u^2}{(\lambda-u)^2},\qquad
B^{\rm sw}=\frac{\lambda(1+u)}{(\lambda-u)^2}.
\end{equation}
The model has $u=0.120$, so $T_c^{\rm sw}=17.3$~K, $A^{\rm sw}=0.0453$ and $B^{\rm sw}=1.66$. The predictions follow.

\begin{itemize}
\item \emph{Heavier ions} lower $\Omega$ at fixed $\lambda$, so $T_c$ falls. It falls more slowly than $M^{-1/2}$, because the larger ratio $E_F/\Omega$ reduces $u$.
\item \emph{A stiffer spring} raises $\Omega$ but lowers $\lambda$. Since $B^{\rm sw}>1/\lambda$, the loss of coupling wins for $\lambda\le2$, and $T_c$ falls.
\item \emph{A larger $\eta$} raises $\lambda$ at fixed $\Omega$. Since $B^{\rm sw}>1$, $T_c$ rises faster than in proportion.
\item \emph{Stronger repulsion} lowers $T_c$. By Eq.~\eqref{eq:mustar}, the fraction $u/\mu=0.30$ of a small relative change in $\mu$ reaches $u$.
\item \emph{A wider band} at fixed $N_0$ reduces $u$ through the logarithm. This raises $T_c$, with the smallest sensitivity of the five.
\end{itemize}

\subsection{Calculation}

With $N=20$, the condition $\rho=0$ for Eq.~\eqref{eq:H} gives $T_c=9.24$~K, at which $\omega_c=100$~meV and $\mu^*=0.156$. Doubling $N$ changes $T_c$ by $-0.9$\%. Implicit differentiation of $\rho=0$, with the derivatives taken by central differences, gives
\begin{equation}
A=-\frac{\partial\rho/\partial\ln E_F}{\partial\rho/\partial\ln T}=0.0960,\qquad
B=-\frac{\partial\rho/\partial\ln\lambda}{\partial\rho/\partial\ln T}=1.99.
\end{equation}
The table lists the sensitivities from Eq.~\eqref{eq:s} and the effect of multiplying each parameter by $r=1.1$. The predicted relative change is $r^{s_y^{\rm sw}}-1$; the calculated one comes from solving $\rho=0$ again with the changed parameter.

\begin{center}
\begin{tabular}{lcccc}
\hline
 & \multicolumn{2}{c}{$s_y$} & \multicolumn{2}{c}{$\Delta T_c/T_c$ (\%)}\\
$y$ & square well & matrix & predicted & calculated\\
\hline
$M$ & $-0.477$ & $-0.452$ & $-4.4$ & $-4.2$\\
$\kappa$ & $-1.18$ & $-1.53$ & $-10.6$ & $-14.6$\\
$\eta$ & $1.66$ & $1.99$ & $17.1$ & $19.6$\\
$\mu$ & $-0.113$ & $-0.240$ & $-1.1$ & $-2.2$\\
$E_F$ & $0.045$ & $0.096$ & $0.43$ & $0.91$\\
\hline
\end{tabular}
\end{center}

The calculation confirms all five signs and the order $|s_\eta|>|s_\kappa|>|s_M|>|s_\mu|>|s_{E_F}|$. The square well underestimates the two Coulomb sensitivities, $s_\mu$ and $s_{E_F}$, by the common factor $A/A^{\rm sw}=2.1$.

\subsection{Pressure}

Let compression of the volume $\mathcal V$ change the parameters as $\kappa\propto\mathcal V^{-2\gamma_G}$ and $\eta\propto\mathcal V^{-q}$, at fixed $\mu$ and $E_F$, with an assumed Gr\"uneisen parameter $\gamma_G=1.5$. For $q>0$ the two changes compete, since $s_\kappa<0<s_\eta$. With the bulk modulus $K=-dp/d\ln\mathcal V$, Eq.~\eqref{eq:s} gives
\begin{equation}
\frac{dT_c}{dp}=\frac{T_c}{K}\,(2\gamma_Gs_\kappa+qs_\eta)=\frac{T_cB}{K}\,(q-q_c),\qquad
q_c=\gamma_G\Big(2-\frac{1-A}{B}\Big).
\end{equation}
Pressure therefore raises $T_c$ for $q>q_c$ and lowers it for $q<q_c$. The square well predicts $q_c=2.14$, and the matrix gives $q_c=2.32$.

For bcc niobium, the compiled room-temperature values listed by Blaschke are $C_{11}=246.5$~GPa and $C_{12}=134.5$~GPa. They give $K=(C_{11}+2C_{12})/3=172$~GPa, which we take as independent of temperature. For an assumed $q=1$ the model's $T_c$ falls, with $dT_c/dp=-0.14$~K/GPa; for an assumed $q=3$ it rises, with $dT_c/dp=0.073$~K/GPa.